# Measured yield stress is not the shear strength of a perfect lattice

Take a crystal plane at $y=0$, with the $x$ axis along the slip direction. The slip $u(x)$ is the displacement of the upper half of the crystal relative to the lower half, measured from perfect registry. The Burgers length $b$ is the slip that restores registry, $d$ is the spacing of neighbouring slip planes, and $s$ is the spacing along $x$ of the atomic rows that run perpendicular to the slip direction. The shear modulus is $G$ and Poisson's ratio is $\nu$. The applied shear stress $\tau$, resolved on the plane along $x$, is positive when it increases $u$. Elasticity is isotropic, nothing varies along the third direction, and there is no thermal motion unless stated. "Perfect" means free of dislocations. An edge dislocation is the line, perpendicular to $x$, at which $u$ changes from $0$ to $b$.

## The belief and its appeal

The belief is this: a metal yields when its atomic planes slide over one another, so the measured yield stress must be the stress needed to slide two perfect planes. The first half is sound for metals that deform by slip. The second half would follow if all atoms of a plane had to move together, and then the strength is easy to estimate.

The resistance of one plane to sliding over another repeats with period $b$ and vanishes at registry. The simplest such law is

$$\tau_{\rm res}(u)=\tau_F\sin\frac{2\pi u}{b}.$$

For small $u$ its slope is $2\pi\tau_F/b$. A layer of thickness $d$ sheared by $u$ has strain $u/d$ and stress $Gu/d$. Equating the slopes gives Frenkel's estimate,

$$\frac{2\pi\tau_F}{b}=\frac{G}{d}\quad\Rightarrow\quad \tau_F=\frac{Gb}{2\pi d}.$$

It equals $G/2\pi$ when $d=b$.

Consider a model aluminium film with inputs chosen near typical values: $G=26$ GPa, $\nu=0.35$ and a lattice constant set to 0.405 nm. Slip on a {111} plane along a ⟨110⟩ direction has $b=0.2864$ nm, $d=0.2338$ nm and $s=b/2=0.1432$ nm. Then $G/2\pi=4138$ MPa, and dividing by $d/b=0.8165$ gives $\tau_F=5068$ MPa. Aluminium films yield at a film stress of very roughly 100 MPa, which is 27 MPa when resolved on the slip plane by the factor derived below. The estimate is too large by a factor of roughly 200.

One might blame the sine law. The calculation below keeps that law unchanged and alters one thing: the crystal already contains a dislocation.

## The elastic cost of uneven slip

If $u$ varies along $x$, both half-crystals are strained. For the upper half, $y>0$, use the Airy stress function

$$\varphi=C\,y\,e^{-ky}\sin kx ,\qquad \sigma_{xx}=\varphi_{yy},\quad \sigma_{yy}=\varphi_{xx},\quad \sigma_{xy}=-\varphi_{xy}.$$

These stresses satisfy equilibrium identically. Compatibility requires $\nabla^4\varphi=0$. This holds because $g=e^{-ky}\sin kx$ is harmonic, so $\nabla^2(yg)=2g_y$, which is harmonic too. On the plane $y=0$,

$$\sigma_{yy}=0,\qquad \sigma_{xy}=-Ck\cos kx,\qquad \sigma_{xx}=-2Ck\sin kx .$$

With no strain along the line direction,

$$\varepsilon_{xx}=\frac{(1-\nu)\sigma_{xx}-\nu\sigma_{yy}}{2G}=-\frac{(1-\nu)Ck}{G}\sin kx ,$$

and integration over $x$ gives the surface displacement $(1-\nu)(C/G)\cos kx$. The lower half carries the same shear stress on its upper face, so its displacement along $x$ is opposite. The slip is therefore

$$u=\frac{2(1-\nu)C}{G}\cos kx,\qquad \sigma_{xy}=-\frac{Gk}{2(1-\nu)}\,u .$$

The minus sign shows that the stress opposes the slip. Each wave in $u$ meets a restoring stress $Gk/[2(1-\nu)]$ per unit slip. Denoting the sum over all waves by $\tau_{\rm el}$, equilibrium reads

$$\tau=\tau_{\rm el}[u]+\tau_F\sin\frac{2\pi u}{b}.$$

For uniform slip $k=0$ and $\tau_{\rm el}=0$. A small added wave meets the total stiffness $Gk/[2(1-\nu)]+(2\pi\tau_F/b)\cos(2\pi u/b)$, which is positive for every $k$ as long as $u<b/4$. The perfect crystal thus holds, against small disturbances, until $\tau$ reaches $\tau_F$. Within this model Frenkel's answer is correct for the crystal it describes.

## The same crystal with a dislocation

At $\tau=0$ try the profile

$$u(x)=\frac b2+\frac b\pi\arctan\frac x\zeta ,$$

which rises from $0$ to $b$ over a core of half-width $\zeta$. To find its elastic stress, split it into waves. Start from

$$\int_0^\infty e^{-\zeta k}\cos kx\,dk={\rm Re}\,\frac{1}{\zeta-ix}=\frac{\zeta}{x^2+\zeta^2}.$$

Integrating both sides from $0$ to $x$ gives

$$\arctan\frac x\zeta=\int_0^\infty e^{-\zeta k}\,\frac{\sin kx}{k}\,dk .$$

Multiply each wave by its stiffness; the constant $b/2$ has $k=0$ and contributes nothing:

$$\tau_{\rm el}=\frac{Gb}{2\pi(1-\nu)}\int_0^\infty e^{-\zeta k}\sin kx\,dk=\frac{Gb}{2\pi(1-\nu)}\,\frac{x}{x^2+\zeta^2}.$$

For the sine law put $\theta=\arctan(x/\zeta)$, so that $2\pi u/b=\pi+2\theta$ and

$$\tau_F\sin(\pi+2\theta)=-\tau_F\sin2\theta=-\tau_F\frac{2x\zeta}{x^2+\zeta^2}.$$

The two stresses cancel at every $x$ if $Gb/[2\pi(1-\nu)]=2\zeta\tau_F=\zeta Gb/(\pi d)$, that is, if

$$\zeta=\frac{d}{2(1-\nu)} .$$

For the film this is $0.2338/1.30=0.180$ nm.

Nothing in this continuum problem marks a position along $x$. The profile can be shifted by any distance at no cost in energy, so the dislocation glides at vanishing stress although $\tau_F$ is as large as before. Atoms on one side of the core centre are climbing the energy hill between registries while atoms on the other side are descending it, and their forces cancel in the sum. When the core has crossed the whole plane, the upper half has slipped by $b$.

## What the atomic rows add

Real planes consist of rows, and the cancellation is then incomplete. The misfit energy per area is the integral of the sine law,

$$\gamma(u)=\frac{\tau_F b}{2\pi}\left(1-\cos\frac{2\pi u}{b}\right)=\frac{Gb^2}{4\pi^2d}\,\frac{2\zeta^2}{x^2+\zeta^2},$$

where $1-\cos(\pi+2\theta)=2\cos^2\theta$ was used. Keep the profile rigid, centre it at $\alpha$, and sum over rows at $x=ns$. The energy per length of dislocation is

$$W_{\rm m}(\alpha)=\frac{Gb^2}{4\pi^2d}\;s\sum_n\frac{2\zeta^2}{(ns-\alpha)^2+\zeta^2}.$$

The sum has period $s$ in $\alpha$, so it is a Fourier series. The integrals over one period, added for all $n$, join into integrals over the whole line. Inverting the cosine integral above gives

$$\int_{-\infty}^{\infty}\frac{\zeta\cos qx}{x^2+\zeta^2}\,dx=\pi e^{-\zeta|q|}.$$

With $q=2\pi m/s$, the $m=0$ and $m=1$ terms are

$$W_{\rm m}(\alpha)\simeq\frac{Gb^2\zeta}{2\pi d}\left[1+2e^{-2\pi\zeta/s}\cos\frac{2\pi\alpha}{s}\right],\qquad \frac{Gb^2\zeta}{2\pi d}=\frac{Gb^2}{4\pi(1-\nu)} .$$

Moving the line by $\delta\alpha$ lets the applied stress do work $\tau b\,|\delta\alpha|$ per length. The line passes every row when $\tau b$ exceeds the largest slope of $W_{\rm m}$:

$$\tau_{\rm rigid}=\frac1b\,\frac{Gb^2}{4\pi(1-\nu)}\,\frac{4\pi}{s}\,e^{-2\pi\zeta/s}=\frac{Gb}{(1-\nu)s}\,e^{-2\pi\zeta/s}.$$

The prefactor is of the order of $G$; the exponential makes the result small. Here $2\pi\zeta/s=7.893$ and $b/s=2$, so

$$\tau_{\rm rigid}=\frac{26\,000\times2}{0.65}\,e^{-7.893}\ \text{MPa}\approx30\ \text{MPa}.$$

If $\zeta$ is much smaller than $s$, the exponential gives no such reduction, the neglected Fourier terms matter, and a dislocation need not be easy to move.

The rigid estimate also omits two things: the profile can relax as it moves, and the elastic energy too depends on where the rows lie. Both enter if the slip of each row is a separate unknown, with the same sine law and the same elastic stiffness for waves along $x$, kept up to the shortest wave the rows can carry, $k=\pi/s$. For 600 rows the largest stress with a static solution is 11 MPa, or 0.37 of the rigid estimate. Almost all of the reduction comes from the elastic energy: the rigid profile with misfit and elastic energy together already gives 11 MPa. Sampling the profile at rows couples each wave $k$ to $k-2\pi/s$, which adds an elastic term with the same exponential and opposite sign, leaving about $1-\ln2+0.06\approx0.37$ of the misfit term. This factor depends on how the elastic stiffness is assigned to short waves. With $k$ replaced by $(2/s)\sin(ks/2)$, or with the slip interpolated linearly between rows, the rigid profile gives 14 and 18 MPa instead. Frenkel's stress is 463 times the 11 MPa, and about 280 times the largest of these values.

The exponent can be tested by raising $d$ by a factor 1.2 with $G$, $\nu$, $b$ and $s$ fixed. The logarithm of the relaxed threshold falls by 1.60 to 1.62, depending on the boundary conditions, against 1.58 from the exponential. The threshold drops about fivefold, while $\tau_F$ drops by the factor 1.2.

A direct comparison follows the motion in time. At half the relaxed threshold the dislocation passes no row; at 1.5 times the threshold it passes one row after another. At that higher stress the perfect crystal slips elastically by $0.0005\,b$ and holds. Given a small random disturbance, it still holds at $0.98\,\tau_F$ and runs away at $1.02\,\tau_F$. The resistance between the planes is the same in all these cases.

## What a film's yield stress measures

Since the lattice resists a dislocation so weakly, other obstacles count. Far from the core, $\tau_{\rm el}\simeq Gb/[2\pi(1-\nu)x]$. Creating the dislocation means slipping the plane by $b$ against a stress that grows in proportion to the slip, hence the factor one half in the energy per length:

$$W=\frac12\int_{r_0}^{R}\frac{Gb^2}{2\pi(1-\nu)x}\,dx=\frac{Gb^2}{4\pi(1-\nu)}\ln\frac{R}{r_0}.$$

For a film of thickness $h=500$ nm take $R=h$ and $r_0=b$ as rough cutoffs, which gives $W=12.2$ eV/nm.

Let a dislocation thread the film from top to bottom on a slip plane inclined at $\varphi_s$ to the film. When it advances by a distance $\delta a$, measured along the line where the slip plane meets the substrate, it sweeps an area $h\,\delta a/\sin\varphi_s$ and leaves a length $\delta a$ of new line at the interface. Equating work and energy,

$$\tau b\,\frac{h\,\delta a}{\sin\varphi_s}=W\,\delta a\quad\Rightarrow\quad \tau_{\rm line}=\frac{W\sin\varphi_s}{bh}.$$

A (111) film has $\varphi_s=70.5^\circ$ for its inclined {111} planes, and $\tau_{\rm line}=13$ MPa. This resistance varies as $\ln(h/b)/h$, so a thinner film is stronger. Frenkel's stress contains no $h$.

Other dislocations also resist. At a chosen density of $10^{14}\ \text{m}^{-2}$ their typical distance is $\ell=100$ nm, the inverse square root of the density, and a neighbour at that distance on the same slip plane exerts the stress $Gb/[2\pi(1-\nu)\ell]=18$ MPa. A neighbour at the same distance on a parallel plane exerts less, but the distance changes as the line glides. The stress needed to pass an edge neighbour on a plane a height $y$ away is $Gb/[8\pi(1-\nu)y]$, which is 4.6 MPa for $y=100$ nm and 46 MPa for $y=10$ nm. The 18 MPa is therefore a scale and not a bound; the empirical form $\alpha Gb/\ell$ with $\alpha$ between 0.2 and 0.5 gives 15 to 37 MPa. Simple addition, which is an estimate and not a law, gives

$$11+13+18=42\ \text{MPa}.$$

To convert this to film stress, let $\mathbf f$ be the film normal, and $\mathbf n$ and $\mathbf m$ the slip-plane normal and slip direction. An equal biaxial stress $\sigma$ has the tensor $\sigma(\mathbf 1-\mathbf f\mathbf f)$. Because $\mathbf m\cdot\mathbf n=0$, the resolved shear has magnitude $\sigma|(\mathbf m\cdot\mathbf f)(\mathbf n\cdot\mathbf f)|$. The most favourable systems have $\sqrt{2/3}\times\tfrac13=0.272$. The film stress for slip is $42/0.272\approx154$ MPa with dislocations, and 18.6 GPa for Frenkel slip.

Heating or cooling on a silicon substrate supplies such stress. Equal biaxial strain $\varepsilon$ gives $\sigma=E\varepsilon/(1-\nu)$ with $E=2G(1+\nu)$, so the biaxial modulus is 108 GPa. With rough expansion coefficients of 23 and 3 ppm/K for aluminium and silicon, a thick substrate imposes $108\,000\times20\times10^{-6}=2.16$ MPa/K. Starting from zero stress, dislocation slip needs a temperature change of about 71 K. Frenkel slip would need about 8600 K with constants held fixed, far beyond aluminium's melting point of roughly 930 K.

## Reading the numbers beside a real film

The 154 MPa has the same order as the rough measured 100 MPa, but this does not confirm the model, since the dislocation density was chosen and the resistances were simply added. Real aluminium films also have grain boundaries, which are left out here and can block slip. Their surface oxide can hold back the upper end of the threading dislocation, so that a second line is left there; this raises the film stress further. Under a thick, firmly bonded cap the second line would cost about as much as the first. Under an oxide only a few nanometres thick it costs clearly less, because the free surface just above relieves much of its stress field. The line energy was also computed as if the substrate were as stiff as the film. Silicon is stiffer, which can raise the energy of a line at the interface by tens of percent. Smaller corrections to the line energy are the mixed character of the interface line, which lowers it by 9%, and the core cutoff, which raises it by 9% if halved. With rough cubic elastic constants $C_{11}=107$, $C_{12}=61$ and $C_{44}=28$ GPa, anisotropy lowers the slip modulus from 26 to about 25 GPa and raises the biaxial modulus of a (111) film from 108 to about 113 GPa.

Slip in aluminium can also follow a lower path, in two partial steps. Frenkel's estimate for the first step is about 2900 MPa, still about a hundred times the resolved measured stress. The splitting also changes the core, so the 11 MPa belongs to the sine model with one choice of short-wave stiffness and is not a prediction for aluminium. A lattice term of 14 to 18 MPa would raise the film stress from 154 to about 165 to 180 MPa.

Temperature weakens the lattice term further. If the energy of the relaxed line varies with its position as a cosine with largest slope $\tau b$, where $\tau$ is the relaxed threshold of 11 MPa, its height from trough to peak is $\tau bs/\pi$. For a length $b$ of line this is 0.26 meV, against $k_BT=26$ meV at 300 K. A real line advances by kinks that involve longer segments, so the comparison sets a scale and not a rate. Removing the lattice term altogether would lower the film stress from 154 to about 114 MPa.

The belief becomes a reasonable approximation when a crystal has no dislocations, or none that can move. Its strength can then approach the ideal value, unless surfaces, defects or heat create dislocations first. In a film that already contains mobile dislocations and deforms by their glide, the yield stress measures how hard it is to move them, not how hard it is to slide perfect planes. The values used here are collected in the numerical output.

## Table of computed values

```
Input shear modulus G: 26.0 GPa; Poisson ratio: 0.35
Input lattice constant: 0.405 nm
Input film thickness: 500 nm
Input dislocation density: 1.0e+14 1/m^2
Input expansion Al, Si: 23, 3 ppm/K
Input rough Al melting temperature: 930 K
Input rough measured film yield: 100 MPa
Input rough C11, C12, C44: 107, 61, 28 GPa
Burgers length b: 0.2864 nm
Slip-plane spacing d: 0.2338 nm; d/b: 0.8165
Row spacing s: 0.1432 nm
G/(2 pi): 4138 MPa
Frenkel shear stress G b/(2 pi d): 5068 MPa
Core half-width zeta: 0.1799 nm; zeta/s: 1.2561
Exponent 2 pi zeta/s: 7.893
Rigid-profile lattice resistance: 29.88 MPa
Relaxed lattice resistance: 10.94 MPa
Relaxed / rigid resistance: 0.366
Frenkel / relaxed resistance: 463
Plane spacing raised by factor: 1.2
Log drop of resistance, rows: 1.622; formula: 1.579
Rows passed at 0.5 x relaxed threshold: 0
Rows passed at 1.5 x relaxed threshold: 18
Perfect crystal slip at 1.5 x threshold: 0.00052 b
Perfect crystal slip at 0.98 Frenkel: 0.218 b
Perfect crystal slip at 1.02 Frenkel: 31.6 b
Line energy: 12.16 eV/nm
Slip-plane angle to film: 70.53 deg
Schmid factor: 0.2722
Line-laying shear stress: 12.83 MPa
Neighbour distance: 100 nm
Neighbour shear stress: 18.23 MPa
Sum of three shear resistances: 42.00 MPa
Film stress for dislocation slip: 154 MPa
Film stress for Frenkel slip: 18621 MPa
Measured film yield resolved: 27 MPa
Frenkel / resolved measured: 186
Biaxial modulus: 108.0 GPa
Thermal film stress: 2.16 MPa/K
Temperature change, dislocation slip: 71 K
Temperature change, Frenkel slip: 8621 K
Neglected: anisotropic slip modulus 24.7 GPa
Neglected: partial-path ideal stress 2926 MPa
Neglected: 60-degree / edge line energy 0.912
Neglected: halved core cutoff raises line stress 9.3 %
Lattice barrier per length b: 0.255 meV
Thermal energy kT at 300 K: 25.9 meV
```
